\section*{How long to average a balanced telegraph junction}

\section{Definitions and conventions}

A magnetic tunnel junction with a low energy barrier jumps at random between two resistance states. Let $s(t)=0$ in one state and $s(t)=1$ in the other. The mean dwell times are $\tau_0$ and $\tau_1$. In the basic model the chance of a jump per unit time is constant, $1/\tau_0$ from state 0 and $1/\tau_1$ from state 1, so the dwell times are exponentially distributed. The junction is balanced when $\tau_0=\tau_1=\tau$; here $\tau=10$ ns.

The state probability $p$ is the stationary probability of finding $s=1$. It is estimated by the fraction of a record of length $T$ spent in state 1,
\begin{equation}
X_T=\frac1T\int_0^T s(t)\,dt .
\end{equation}
The standard error $\epsilon$ is the standard deviation of $X_T$ over many records. The target $\epsilon=0.01$ is absolute: with $p=0.5$ it is 2\% of $p$. The readout is at first taken as continuous and noiseless, and the rates as constant in time.

\section{Back-of-envelope argument}

One look at the junction gives 0 or 1. Since $s^2=s$, its variance is $p-p^2=p(1-p)$, which is $1/4$ in balance. The mean of $n$ independent looks has variance $1/(4n)$, so the target requires
\begin{equation}
n=\frac{1}{4\epsilon^2}=\frac{1}{4\times10^{-4}}=2500 .
\end{equation}
Looks taken much closer together than a dwell time mostly repeat one another. If a continuous record yields about one fresh look per dwell time, then
\begin{equation}
T\approx n\tau=2500\times10\ \mathrm{ns}=25\ \mu\mathrm{s}.
\end{equation}
The weak point is the phrase ``about one''. A fresh look every $2\tau$ would give 50 $\mu$s, and the argument so far cannot tell the two apart. The correlation function settles the factor.

\section{Controlled derivation}

\subsection{Memory of the state}

Let $P(t)$ be the probability that $s(t)=1$, given some starting state. State 1 gains from state 0 and loses by its own jumps:
\begin{equation}
\frac{dP}{dt}=\frac{1-P}{\tau_0}-\frac{P}{\tau_1}
=\frac1{\tau_0}-P\left(\frac1{\tau_0}+\frac1{\tau_1}\right).
\end{equation}
Setting the derivative to zero gives the stationary value, and the coefficient of $P$ gives the decay rate of any deviation from it:
\begin{equation}
p=\frac{\tau_1}{\tau_0+\tau_1},\qquad
\frac1{\tau_c}=\frac1{\tau_0}+\frac1{\tau_1}.
\end{equation}
The rates add because jumps in both directions erase the memory of the start. In balance $\tau_c=\tau/2=5$ ns, half the dwell time.

If the junction starts in state 1, then $P(t)=p+(1-p)e^{-t/\tau_c}$. The product $s(0)s(t)$ equals 1 when both factors are 1 and vanishes otherwise, so its mean is $p\,P(t)$. Subtracting $p^2$ gives the covariance
\begin{equation}
C(t)=p\left[p+(1-p)e^{-t/\tau_c}\right]-p^2
=p(1-p)e^{-t/\tau_c},\qquad t\ge0 .
\end{equation}

\subsection{Variance of the time average}

The variance of $X_T$ is the double average of the covariance over pairs of times $t,t'$. Pairs with separation $u=|t-t'|$ occupy a length $T-u$ for each of the two time orders. Hence
\begin{equation}
\mathrm{Var}\,X_T=\frac1{T^2}\int_0^T\!\!\int_0^T C(|t-t'|)\,dt\,dt'
=\frac2{T^2}\int_0^T (T-u)\,C(u)\,du .
\end{equation}
Integration by parts gives
\begin{align}
\int_0^T (T-u)e^{-u/\tau_c}du
&=\left[-(T-u)\tau_c e^{-u/\tau_c}\right]_0^T-\tau_c\int_0^T e^{-u/\tau_c}du\nonumber\\
&=T\tau_c-\tau_c^2\left(1-e^{-T/\tau_c}\right),
\end{align}
and therefore
\begin{equation}
\mathrm{Var}\,X_T=2p(1-p)\frac{\tau_c}{T}
\left[1-\frac{\tau_c}{T}\left(1-e^{-T/\tau_c}\right)\right].
\label{full}
\end{equation}

For a very short record put $x=T/\tau_c\ll1$. Since $1-e^{-x}=x-x^2/2+x^3/6-\dots$, the bracket is $x/2-x^2/6+\dots$, and the variance is $p(1-p)(1-x/3+\dots)$. It tends to that of a single look, because the junction has no time to jump.

For $T\gg\tau_c$ the bracket tends to 1. In balance,
\begin{equation}
\epsilon^2=2\cdot\frac14\cdot\frac{\tau/2}{T}=\frac{\tau}{4T},
\qquad
T=\frac{\tau}{4\epsilon^2}
=\frac{10\ \mathrm{ns}}{4\times10^{-4}}=25\ \mu\mathrm{s}.
\label{main}
\end{equation}
The next term multiplies the variance by $1-\tau_c/T$, which shortens the required time by about $\tau_c=5$ ns. Solving equation (\ref{full}) numerically gives 24.995 $\mu$s. Halving the error takes four times as long.

\subsection{Unequal dwell times}

Write $S=\tau_0+\tau_1$ for the mean length of a full cycle. Then $\tau_1=pS$, $\tau_0=(1-p)S$ and $\tau_c=\tau_0\tau_1/S=p(1-p)S$. The long-time variance becomes
\begin{equation}
\epsilon^2=\frac{2p^2(1-p)^2S}{T}.
\end{equation}
At fixed $S$ and fixed absolute error, balance needs the longest record, since $p(1-p)$ is largest at $p=1/2$. The conclusion changes if the relative error $r=\epsilon/p$ is held fixed: then $T=2(1-p)^2S/r^2$, which grows as state 1 becomes rarer.

\section{Comparison of the estimate with the derivation}

Equating $\tau/(4T)$ with $1/(4n)$ gives $n=T/\tau$. One effective independent look thus costs $\tau=2\tau_c=10$ ns, as the rough argument guessed. The factor 2 in $2\tau_c$ comes from the two time orders in the double integral, and it cancels the factor $1/2$ in $\tau_c=\tau/2$.

As a numerical illustration, 4000 records of 25 $\mu$s were generated from random exponential dwells. The standard deviation of their time fractions was 0.00974. A standard deviation estimated from 4000 nearly Gaussian values has a relative uncertainty of about $1/\sqrt{8000}=1.1\%$, so this value lies 2.6\%, or 2.3 such uncertainties, below 0.01. That is a somewhat large deviation for chance, but far too small to confuse 25 $\mu$s with 50 $\mu$s, which would require a standard deviation of 0.014 at 25 $\mu$s.

\subsection{Effective looks are not samples}

Suppose the state is read at intervals $d$, giving $N=T/d$ samples. Neighbouring samples have correlation $a=e^{-d/\tau_c}$. For a long record, summing the covariances over all lags gives
\begin{equation}
\mathrm{Var}\,\bar s\simeq\frac{1}{4N}\left(1+2\sum_{k=1}^{\infty}a^k\right)
=\frac1{4N}\,\frac{1+a}{1-a}.
\end{equation}
With $x=d/(2\tau_c)$ we have $a=e^{-2x}$ and $(1+a)/(1-a)=\coth x$. Also $1/N=d/T=2\tau_cx/T$, so
\begin{equation}
\mathrm{Var}\,\bar s\simeq\frac{\tau_c}{2T}\,x\coth x
=\frac{\tau}{4T}\,x\coth x .
\end{equation}
The factor $x\coth x$ is the price of not watching between samples. It is 1.003 for $d=1$ ns and 1.313 for $d=10$ ns. Thus 2500 actual samples spaced by 10 ns do not suffice: they are still correlated, with $a=e^{-2}$, and the record would have to last $1.313\times25\approx33\ \mu$s. The continuous record does better because it also uses what happens between those instants.

\subsection{Noise in the readout}

Let each sample be $s$ plus independent noise of zero mean and standard deviation $r_n$, measured in units of the signal step between the states. If the two signal levels are known and the samples are averaged without a threshold, the variances add, and the noise contributes $r_n^2/N$. For $r_n=0.3$ and $d=1$ ns, $N=25\,000$ and
\begin{equation}
\frac{r_n^2}{N}=\frac{0.09}{25\,000}=3.6\times10^{-6},
\end{equation}
which is 3.6\% of the target variance $10^{-4}$. Noise with positive correlation over many samples averages more slowly and is not covered by this formula.

\subsection{Dwells that are not exponential}

Suppose that successive dwells are independent, with equal mean $\tau$ in both states and standard deviation $c\tau$; the exponential law has $c=1$. Let $A$ and $B$ be the total times in states 1 and 0 over $m$ full cycles. Then
\begin{equation}
X-\frac12=\frac{A}{A+B}-\frac12=\frac{A-B}{2(A+B)}
\simeq\frac{A-B}{4m\tau},
\end{equation}
where the denominator is replaced by its mean because its relative fluctuation is small for large $m$. The $2m$ independent dwells give $\mathrm{Var}(A-B)=2mc^2\tau^2$. With $T\simeq2m\tau$,
\begin{equation}
\epsilon^2\simeq\frac{2mc^2\tau^2}{16m^2\tau^2}=\frac{c^2}{8m}
=c^2\,\frac{\tau}{4T}.
\end{equation}
For $c=1$ this recovers equation (\ref{main}) without any correlation function. It also shows that the mean dwell time alone does not fix the averaging time. If each dwell consists of a fixed 1 ns followed by an exponential wait of mean 9 ns, then $c=0.9$ and $T=0.81\times25=20.25\ \mu$s. More regular switching averages faster, and a broader distribution of dwells averages more slowly.

\section{A junction at room temperature}

\subsection{Barrier and temperature}

Take a perpendicular CoFeB/MgO junction at 300 K with rough typical values: diameter 40 nm, free layer 1.5 nm thick, magnetization 1000 kA/m, damping $\alpha=0.01$ and spin-torque efficiency $\eta=0.6$. The magnetic moment is magnetization times volume, $\mu=1.885\times10^{-18}$ A\,m$^2$. The dwell time of 10 ns is imposed here, not derived from these parameters; the last subsection shows that a rigid moment with these values would switch much more slowly. With the thermal-activation law $\tau=\tau_a e^{E/kT}$ and an assumed attempt time $\tau_a=1$ ns, a dwell time of 10 ns implies
\begin{equation}
\frac{E}{kT}=\ln10=2.30,\qquad E\approx60\ \mathrm{meV}.
\end{equation}
With $E$ and $\tau_a$ held fixed, warming by 10 K reduces $\tau$ to 9.3 ns and the averaging time to 23.2 $\mu$s. A real junction of this kind would not keep $E$ fixed. The barrier is the small difference between the perpendicular anisotropy and a demagnetizing energy whose thin-film value, $\mu_0M^2V/2$ for magnetization $M$ and volume $V$, is near $290\,kT$. A drift of 0.1\% in that balance already moves $E$ by about $0.3\,kT$ and $\tau$ by a quarter or more.

\subsection{Motion inside the wells}

A barrier of $2.3\,kT$ is too low for a clean two-state picture. Treat the free layer as a single rigid moment whose direction has cosine $z$ with the easy axis and whose energy is $-Ez^2$. With $b=E/kT$, the equilibrium density is $\rho(z)\propto e^{bz^2}$, and thermal agitation makes the probability density $P(z,t)$ obey
\begin{equation}
\frac{\partial P}{\partial t}=\frac{\partial}{\partial z}\left[D\rho\,
\frac{\partial}{\partial z}\frac P\rho\right],\qquad
D=\frac{1-z^2}{2\tau_N},
\end{equation}
where $\tau_N$ sets the time scale of free rotational diffusion. The state is read as the sign of $z$, so let $f=s-\tfrac12=\pm\tfrac12$.

The long-time variance is $(2/T)\int_0^\infty C\,dt$. To find the integral, start the diffusion equation from $f\rho$ and let $G(z)$ be the time integral of its solution. Then $\int_0^\infty C\,dt=\int fG\,dz$. Integrating the equation over all times, with the solution decaying to zero, gives
\begin{equation}
-f\rho=\frac{d}{dz}\left[D\rho\,\frac{d}{dz}\frac G\rho\right]
\quad\Rightarrow\quad
D\rho\,\frac{d}{dz}\frac G\rho=-F,\qquad F(z)=\int_{-1}^z f\rho\,dz'.
\end{equation}
Because $F'=f\rho$ and $F$ vanishes at both ends, integration by parts yields
\begin{equation}
\int_0^\infty C\,dt=\int_{-1}^1F'\,\frac G\rho\,dz
=-\int_{-1}^1F\,\frac{d}{dz}\frac G\rho\,dz
=\int_{-1}^1\frac{F^2}{D\rho}\,dz .
\end{equation}
The slowest relaxation rate $\lambda_1$ was found by dividing $z$ into 800 cells and diagonalizing the resulting matrix; the integral was done by quadrature. The integrated correlation time, $4\int_0^\infty C\,dt$, is 0.916 of $1/\lambda_1$.

A diffusing path can recross $z=0$ many times in quick succession, so its dwell time depends on the time resolution. The comparison therefore holds the slowest relaxation time at 5 ns, its two-state value. The averaging time is then $0.916\times25=22.9\ \mu$s. The diagonalization also shows the origin of the reduction: the slowest mode carries 91.3\% of the variance of $s$. The remaining 8.7\% decays so fast that it adds just 0.003 to the ratio 0.916.

\subsection{Bias that averaging cannot remove}

Let an energy difference $\delta$ favour state 1. In the two-state model the Boltzmann ratio gives $p/(1-p)=e^{\delta/kT}$, so a shift from 0.50 to 0.51 needs
\begin{equation}
\delta=kT\ln\frac{0.51}{0.49}=0.040\,kT=1.03\ \mathrm{meV}.
\end{equation}
A field $B$ along the axis adds the energy $-\mu Bz$, hence $\delta=2\mu B$ between $z=-1$ and $z=1$. The shift is reached at $B=\delta/(2\mu)=44\ \mu$T.

The continuous moment responds less, because it is not fully aligned inside a well. With $h=\mu B/kT$ the density is proportional to $e^{bz^2+hz}$. Differentiating the probability of $z>0$ at $h=0$ gives the covariance of $s$ and $z$, which is $\langle|z|\rangle/2$ because $\langle z\rangle=0$. Thus
\begin{equation}
p-\frac12\simeq\frac{\langle|z|\rangle}{2}\,h
=\frac{\langle|z|\rangle}{4}\,\frac{\delta}{kT}.
\end{equation}
Quadrature gives $\langle|z|\rangle=0.70$, which raises the required field to 63 $\mu$T. A stray field of 50 $\mu$T, roughly that of the Earth, gives $p=0.508$ if it lies along the axis. A record with a standard error of 0.010 then has a root-mean-square error about 0.5 of $\sqrt{0.010^2+0.008^2}\approx0.013$. A longer record reduces the first term and leaves the second. The record still measures the actual $p$; what it cannot reveal is the $p$ of the unbiased junction.

The read current acts more strongly. Let $\mathbf n$ be the direction of the moment, $\mathbf v=d\mathbf n/dt$, and $\gamma$ the gyromagnetic ratio. For a field $B$ and a spin torque of strength $a$, both along the axis $\hat{\mathbf z}$,
\begin{equation}
\mathbf v=-\gamma B\,\mathbf n\times\hat{\mathbf z}
+\alpha\,\mathbf n\times\mathbf v
-\gamma a\,\mathbf n\times(\mathbf n\times\hat{\mathbf z}).
\end{equation}
Take the cross product of $\mathbf n$ with this equation. Since $\mathbf n\times(\mathbf n\times\mathbf w)=-\mathbf w$ for any $\mathbf w$ perpendicular to $\mathbf n$,
\begin{equation}
\mathbf n\times\mathbf v=-\gamma B\,\mathbf n\times(\mathbf n\times\hat{\mathbf z})
-\alpha\mathbf v+\gamma a\,\mathbf n\times\hat{\mathbf z}.
\end{equation}
Insert this in the damping term and take the $z$ component. There $\mathbf n\times\hat{\mathbf z}$ contributes nothing and $\mathbf n\times(\mathbf n\times\hat{\mathbf z})=z\mathbf n-\hat{\mathbf z}$ contributes $z^2-1$:
\begin{equation}
(1+\alpha^2)\frac{dz}{dt}=\gamma(a+\alpha B)(1-z^2).
\end{equation}
For the motion of $z$, the torque is equivalent to a field $a/\alpha$. A current $I$ delivers angular momentum at the rate $\hbar\eta I/(2e)$. The moment carries angular momentum $\mu/\gamma$, so $\gamma a=(\gamma/\mu)\hbar\eta I/(2e)$ and
\begin{equation}
\delta=2\mu\,\frac a\alpha=\frac{\hbar\eta I}{e\alpha}.
\end{equation}
A shift of 0.01 in $p$ takes 4.2 nA in the two-state model and 6.0 nA for the continuous moment. A read current of 1 $\mu$A produces a tilt of $9.5\,kT$ and all but pins the junction in one state. Within this axial model, an opposing field $a/\alpha=10.5$ mT restores the balance. To keep $p$ within 0.01, that field must then match the current to about $0.063/10.5=0.6\%$.

\subsection{The model beside real junctions}

Low-barrier junctions can have dwell times from nanoseconds to milliseconds and longer, so 10 ns is at the fast end. The barrier of $2.3\,kT$ is far below the tens of $kT$ needed for storage, and it requires an anisotropy that nearly cancels the demagnetizing energy. At such a barrier the activation law is rough, and the assumed attempt time of 1 ns does not follow from the device parameters.

The rigid-moment model sets its own time scale. In the diffusion equation a field $B$ multiplies $\rho$ by $e^{hz}$, with $h=\mu B/kT$, and so adds $Dh$ to the drift velocity of $z$. Equating this with the drift $\gamma\alpha B(1-z^2)$ found above, for $\alpha^2\ll1$, gives
\begin{equation}
\tau_N=\frac{\mu}{2\alpha\gamma kT}\approx130\ \mathrm{ns},
\end{equation}
with $\gamma=1.76\times10^{11}$ rad\,s$^{-1}$\,T$^{-1}$. Without a barrier the slowest relaxation time is $\tau_N$, and a barrier lengthens it. At $b=2.30$ the slowest rate is $\lambda_1=0.345/\tau_N$. For the stated device $1/\lambda_1$ is therefore about 375 ns, instead of the imposed 5 ns, and the averaging time $0.916/(2\lambda_1\epsilon^2)$ is about 1.7 ms. At the stated barrier and damping, a slowest relaxation time of 5 ns would need a much smaller moment or dynamics outside this axial model. Stronger damping alone is not enough: for general $\alpha$ the factor $1/\alpha$ in $\tau_N$ becomes $(1+\alpha^2)/\alpha$, which is smallest at $\alpha=1$, and there the slowest relaxation time is still about 7.5 ns instead of 5 ns. The ratio 0.916 and the bias figures do not contain $\tau_N$, so within the axial model with energy $-Ez^2$ they do not depend on the time scale. They need not carry over to a junction that switches faster through other dynamics. They also depend on the shape of the energy, where higher-order anisotropy matters once the leading terms nearly cancel: at the same barrier the ratio is 0.87 for $-Ez^4$ and 0.95 for $-E(2z^2-z^4)$.

Of the two departures from two-state exponential switching computed here, the motion inside the wells shortens the averaging time by 8\% at fixed slowest relaxation time, and the 1 ns minimum dwell shortens it by 19\% at fixed mean dwell time. Balance is easily broken: in the axial model an uncompensated microampere moves $p$ from one half to nearly 0 or 1. Slow drift of the ratio of the two rates also invalidates the formula $\epsilon=\sqrt{\tau/(4T)}$, since the record then averages over a changing $p$. The figure of 25 $\mu$s is thus the statistical cost of reading, continuously and without noise, a two-state junction that does have exponential dwells of mean 10 ns and whose balance is held steady by other means.
